\section*{Time Lag and Pulse Dose in Precursor Permeation Through an Inhibitor Film}

\section{The lag of an ideal film}

\subsection{A film reduced to one cell}

In area-selective deposition an inhibitor film covers the part of a surface that is to stay free of growth. Precursor vapour can dissolve in the film, diffuse through it and react at the buried surface. The simplest description of this leak treats the film, of thickness $L$, as a single storage cell with one concentration $c_1(t)$, in molecules per volume, assigned to its midplane. The precursor diffuses with coefficient $D$. The outer face is held at concentration $c_0$ from $t=0$, and the buried face at zero, because every arriving molecule is consumed there.

Each face is a distance $L/2$ from the midplane. Fick's law, flux equals $D$ times concentration difference divided by distance, gives an inward flux $2D(c_0-c_1)/L$ and an outward flux $J=2Dc_1/L$. The cell holds $Lc_1$ molecules per area, so
\begin{equation}
L\frac{dc_1}{dt}=\frac{2D}{L}(c_0-c_1)-\frac{2D}{L}c_1
\quad\Rightarrow\quad
\frac{dc_1}{dt}=\frac{1}{\tau_1}\left(\frac{c_0}{2}-c_1\right),\qquad \tau_1=\frac{L^2}{4D}.
\label{eq:onecell}
\end{equation}
An initially empty film has $c_1(0)=0$, hence $c_1=(c_0/2)(1-e^{-t/\tau_1})$. The flux into the buried surface is therefore $J=(Dc_0/L)(1-e^{-t/\tau_1})$. Its time integral $Q$, the number of molecules per area that have arrived, is
\begin{equation}
Q(t)=\frac{Dc_0}{L}\left[t-\tau_1\left(1-e^{-t/\tau_1}\right)\right].
\label{eq:oneQ}
\end{equation}
At late times the exponential vanishes and $Q$ follows a straight line that cuts the time axis at $\tau_1=L^2/(4D)$. The added exponential is positive, so the curve lies above its asymptote. Some molecules arrive before the intercept time.

The single cell shows the mechanism: the line is displaced because the film must be filled before the flux is steady. The coefficient $1/4$ belongs to the crude profile. Resolving the concentration inside the film changes it to $1/6$.

\subsection{The continuous film}

Let $x$ run from the outer face, $x=0$, to the buried surface, $x=L$. The concentration $c(x,t)$ obeys
\begin{equation}
\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2},\qquad 0<x<L,
\label{eq:diff}
\end{equation}
with
\begin{equation}
c(x,0)=0,\qquad c(0,t)=c_0,\qquad c(L,t)=0\quad(t>0).
\label{eq:bc}
\end{equation}
These equations contain the assumptions. The film is uniform and wide compared with its thickness, so diffusion is one-dimensional. $D$ does not depend on concentration or time. The outer face reaches equilibrium with the vapour at once. No molecule is bound or destroyed inside the film, and the buried surface is a perfect sink that does not saturate.

Flux is counted positive toward increasing $x$. The arrival rate and the permeated amount are
\begin{equation}
J(t)=-D\left.\frac{\partial c}{\partial x}\right|_{x=L},\qquad Q(t)=\int_0^tJ(t')\,dt'.
\label{eq:JQ}
\end{equation}

\subsection{An identity for the permeated amount}

The lag follows without solving Eq.~\eqref{eq:diff}. Define the first moment
\begin{equation}
M(t)=\int_0^Lx\,c(x,t)\,dx .
\label{eq:M}
\end{equation}
Differentiate it, insert Eq.~\eqref{eq:diff}, and integrate by parts:
\begin{align}
\frac{dM}{dt}&=D\int_0^Lx\frac{\partial^2c}{\partial x^2}\,dx
=D\left[x\frac{\partial c}{\partial x}\right]_0^L-D\int_0^L\frac{\partial c}{\partial x}\,dx\nonumber\\
&=DL\left.\frac{\partial c}{\partial x}\right|_{x=L}-D\,[c(L,t)-c(0,t)]
=-LJ(t)+Dc_0 .
\label{eq:Mdot}
\end{align}
The factor $x$ removes the unknown flux at the outer face. The last step uses Eq.~\eqref{eq:JQ} and both boundary values. Since $M(0)=0$, integration over time gives
\begin{equation}
Q(t)=\frac{Dc_0}{L}\,t-\frac{M(t)}{L}.
\label{eq:identity}
\end{equation}
This holds at every time, not just late ones.

The subtracted term has a direct meaning. Let $p(x)$ be the probability that a molecule now at $x$ leaves through the buried face before it reaches the outer one. A random walker takes steps $\pm a$ with equal chance, so $p(x)=\tfrac12[p(x-a)+p(x+a)]$. For small $a$ this requires $p''=0$. With $p(0)=0$ and $p(L)=1$ the solution is $p=x/L$. Thus $M/L=\int(x/L)\,c\,dx$ is the expected number of molecules, among those now in the film, that are still to be delivered. Equation~\eqref{eq:identity} subtracts these deliveries in transit from a count that grows steadily.

\subsection{The asymptote}

In the steady state $\partial^2c/\partial x^2=0$, and the boundary values fix
\begin{equation}
c_\infty(x)=c_0\left(1-\frac{x}{L}\right),\qquad J_\infty=\frac{Dc_0}{L}.
\label{eq:steady}
\end{equation}
Its first moment is
\begin{equation}
M_\infty=c_0\int_0^L\left(x-\frac{x^2}{L}\right)dx
=c_0\left(\frac{L^2}{2}-\frac{L^2}{3}\right)=\frac{c_0L^2}{6}.
\label{eq:Minf}
\end{equation}
If $c$ tends to $c_\infty$, as shown below, Eq.~\eqref{eq:identity} tends to
\begin{equation}
Q_{\rm as}(t)=\frac{Dc_0}{L}t-\frac{c_0L}{6}=J_\infty(t-\theta),\qquad
\theta=\frac{L^2}{6D}.
\label{eq:lag}
\end{equation}
The intercept follows from dividing $c_0L/6$ by $J_\infty$. The concentration $c_0$ cancels because stored amount and flux are both proportional to it. The lag therefore measures $D$ without knowledge of the solubility, provided that the assumptions of Eqs.~\eqref{eq:diff} and \eqref{eq:bc} hold.

The one-cell result fits into the same scheme. Divide the film into $n$ cells of width $h=L/n$ with centres $x_i=(i-\tfrac12)h$. The face fluxes are $F_0=2D(c_0-c_1)/h$, $F_i=D(c_i-c_{i+1})/h$ for $1\le i<n$, and $F_n=2Dc_n/h$. Since $h\,dc_i/dt=F_{i-1}-F_i$, summation by parts gives
\begin{align}
\frac{d}{dt}\sum_ihx_ic_i
&=x_1F_0+h\sum_{i=1}^{n-1}F_i-x_nF_n\nonumber\\
&=D(c_0-c_1)+D(c_1-c_n)-LF_n+Dc_n=Dc_0-LF_n .
\label{eq:discrete}
\end{align}
Here $x_1=h/2$ and $x_n=L-h/2$ were used. The identity has the same form as Eq.~\eqref{eq:Mdot}. The steady values are $c_i=c_0(1-x_i/L)$. With $h\sum x_i=L^2/2$ and $h\sum x_i^2=L^3/3-Lh^2/12$, the steady moment becomes $c_0(L^2/6+h^2/12)$, and the lag of the divided film is
\begin{equation}
\theta_n=\frac{L^2}{6D}\left(1+\frac{1}{2n^2}\right).
\label{eq:thetan}
\end{equation}
For $n=1$ this is $L^2/(4D)$, as in Eq.~\eqref{eq:oneQ}; for large $n$ it tends to Eq.~\eqref{eq:lag}. Take $L=30$ nm and $D=100$ nm$^2$/s, for which $\theta=900/600=1.5$ s. A numerical film of 200 cells, in which the molecules crossing the buried face are counted, gives 1.50002 s. The excess in the last digit is the one predicted by Eq.~\eqref{eq:thetan}.

\subsection{How the asymptote is approached}

Let $w=c_\infty-c$ be the part of the steady profile that is still missing. It obeys the diffusion equation, vanishes at both faces for $t>0$, and starts as $w(x,0)=c_0(1-x/L)$. Functions that vanish at both faces can be expanded in sines, and each sine decays at its own rate:
\begin{equation}
w(x,t)=\sum_{n=1}^\infty b_n\sin\frac{n\pi x}{L}\,e^{-n^2\pi^2Dt/L^2}.
\label{eq:w}
\end{equation}
With $\kappa=n\pi/L$, orthogonality of the sines gives
\begin{align}
b_n&=\frac{2c_0}{L}\int_0^L\left(1-\frac{x}{L}\right)\sin\kappa x\,dx\nonumber\\
&=\frac{2c_0}{L}\left\{\left[-\left(1-\frac{x}{L}\right)\frac{\cos\kappa x}{\kappa}\right]_0^L-\frac{1}{\kappa L}\int_0^L\cos\kappa x\,dx\right\}
=\frac{2c_0}{n\pi}.
\label{eq:bn}
\end{align}
The last integral vanishes because $\sin n\pi=0$. Every term of Eq.~\eqref{eq:w} decays, so $c\to c_\infty$, which completes the proof of Eq.~\eqref{eq:lag}.

The distance of $Q$ from its asymptote follows from $M=M_\infty-\int xw\,dx$ in Eq.~\eqref{eq:identity}:
\begin{equation}
Q(t)-Q_{\rm as}(t)=\frac1L\int_0^Lx\,w(x,t)\,dx .
\label{eq:excess}
\end{equation}
The required integral is
\begin{equation}
\int_0^Lx\sin\kappa x\,dx=\left[-\frac{x\cos\kappa x}{\kappa}\right]_0^L+\frac1\kappa\int_0^L\cos\kappa x\,dx
=(-1)^{n+1}\frac{L^2}{n\pi}.
\label{eq:xsin}
\end{equation}
Multiplying by $b_n/L$ and summing yields
\begin{equation}
Q(t)=J_\infty(t-\theta)+\frac{2c_0L}{\pi^2}\sum_{n=1}^\infty\frac{(-1)^{n+1}}{n^2}\,e^{-n^2\pi^2Dt/L^2}.
\label{eq:Qseries}
\end{equation}
At $t=0$ the sum is $\pi^2/12$. The last term is then $c_0L/6$ and cancels $-J_\infty\theta$, so $Q(0)=0$. Differentiation brings down $-n^2\pi^2D/L^2$ and gives the flux
\begin{equation}
\frac{J(t)}{J_\infty}=1+2\sum_{n=1}^\infty(-1)^n e^{-n^2\pi^2Dt/L^2}.
\label{eq:Jseries}
\end{equation}

The signs in Eq.~\eqref{eq:Qseries} alternate, so the side of approach needs an argument. Let $m=\min(w,0)$ be the negative part of $w$. Multiplying the diffusion equation for $w$ by $m$ and integrating by parts gives
\begin{equation}
\frac12\frac{d}{dt}\int_0^Lm^2dx=-D\int_0^L\left(\frac{\partial m}{\partial x}\right)^2dx\le0 .
\label{eq:positive}
\end{equation}
There is no boundary term, since $m$ vanishes at both faces. Initially $m=0$, so it remains zero and $w\ge0$. Moreover $w$ is not zero throughout the film at any finite time, because its first sine coefficient is positive. The integral in Eq.~\eqref{eq:excess} is therefore positive: $Q$ approaches the line from above.

Within this model the lag is not a time without transmission. At $t=\theta$ the exponent of the first term in Eq.~\eqref{eq:Jseries} is $-\pi^2/6$, and the flux has already reached 62\% of its steady value. At $t=3\theta$ it has reached 98.6\%, and $Q$ lies 0.4\% above the asymptote, relative to the asymptote.

At early times many terms of the series are needed, and an image solution is shorter. Write
\begin{equation}
c\simeq c_0\,{\rm erfc}\frac{x}{2\sqrt{Dt}}-c_0\,{\rm erfc}\frac{2L-x}{2\sqrt{Dt}} .
\label{eq:image}
\end{equation}
Each term solves Eq.~\eqref{eq:diff}, and their difference vanishes at $x=L$. The boundary value at $x=0$ is missed by $c_0\,{\rm erfc}(L/\sqrt{Dt})$, which is negligible for $Dt\ll L^2$. Since $d\,{\rm erfc}(z)/dz=-2e^{-z^2}/\sqrt\pi$, the two terms contribute equally to the flux at $x=L$:
\begin{equation}
J(t)\simeq2c_0\sqrt{\frac{D}{\pi t}}\;e^{-L^2/(4Dt)}\qquad(Dt\ll L^2).
\label{eq:early}
\end{equation}
The flux is small but not zero. At $t=\theta/3$, which is 0.5 s for the values above, Eq.~\eqref{eq:early} gives 5.3\% of $J_\infty$, as does the full series.

\section{Pulses, imperfect films and a diethylzinc example}

\subsection{Results carried over}

The film occupies $0<x<L$, with its outer face at $x=0$ and the consuming surface at $x=L$. $D$ is the diffusion coefficient, $c_0$ the concentration at the exposed outer face, $J$ the arrival flux and $Q$ its time integral. With $M=\int_0^Lx\,c\,dx$, the ideal film obeys $dM/dt=Dc_0-LJ$. It has the steady flux $J_\infty=Dc_0/L$, and $Q$ approaches $J_\infty(t-\theta)$ from above, with $\theta=L^2/(6D)$. Below, $Q_{\rm s}(t)$ and $J_{\rm s}(t)$ denote the response, Eqs.~\eqref{eq:Qseries} and \eqref{eq:Jseries}, to an exposure that starts at $t=0$ and does not end.

\subsection{A pulse followed by a purge}

In atomic layer deposition the exposure ends after a time $t_p$, and the chamber is purged. Let the outer concentration be any function $c_a(t)$. The derivation of Eq.~\eqref{eq:Mdot} is unchanged except that $c(0,t)=c_a(t)$, so
\begin{equation}
LQ(t)=D\int_0^tc_a(t')\,dt'-M(t).
\label{eq:general}
\end{equation}
For a rectangular pulse $c_a=c_0$ until $t_p$ and zero afterwards. During the purge both faces are at zero concentration, every sine component of the profile decays, and $M\to0$. The dose delivered after a complete purge is
\begin{equation}
Q_{\rm tot}=\frac{Dc_0t_p}{L}=J_\infty t_p .
\label{eq:dose}
\end{equation}
The lag has dropped out. A pulse much shorter than $\theta$ still delivers the steady flux times its duration; most of it arrives after the pulse has ended. For an ideal film with a complete purge, keeping the pulse shorter than the lag thus does not protect the buried surface. At fixed $D$, $c_0$ and $t_p$, doubling the thickness makes the lag four times longer but merely halves the dose after a complete purge. The purge time needed for completeness also grows as $L^2$, so at a fixed purge time the thicker film gains more. For $D=100$ nm$^2$/s and $t_p=1$ s, going from 30 to 60 nm reduces the amount that has arrived 5 s after the pulse to 0.28 of its value, and more precursor is still inside the film when the purge ends.

The time course follows from linearity. A pulse is an unending exposure from $t=0$ minus another that starts at $t_p$:
\begin{equation}
Q(t)=Q_{\rm s}(t)-Q_{\rm s}(t-t_p),\qquad t>t_p .
\label{eq:super}
\end{equation}
For a very short pulse of duration $\delta$ this is $\delta J_{\rm s}(t)$, and the final dose is $\delta J_\infty$. Hence $J_{\rm s}(t)/J_\infty$ is the fraction of the delivered molecules that have arrived by time $t$. It cannot decrease, because concentrations stay non-negative and no molecule returns from the sink. The mean arrival delay is the time integral of the fraction that has not yet arrived:
\begin{equation}
\langle t\rangle=\int_0^\infty\left[1-\frac{J_{\rm s}(t)}{J_\infty}\right]dt
=\lim_{t\to\infty}\left[t-\frac{Q_{\rm s}(t)}{J_\infty}\right]=\theta .
\label{eq:mean}
\end{equation}
The lag is the mean delay of those molecules that get through. It says when they arrive, not how many do.

The same monotonic rise matters when $\theta$ is read from data. The tangent to $Q_{\rm s}$ at time $t$ cuts the time axis at $t_{\rm int}=t-Q_{\rm s}/J_{\rm s}$, and
\begin{equation}
\frac{dt_{\rm int}}{dt}=1-\frac{J_{\rm s}}{J_{\rm s}}+\frac{Q_{\rm s}}{J_{\rm s}^2}\frac{dJ_{\rm s}}{dt}\ge0 .
\label{eq:tangent}
\end{equation}
The intercept rises toward $\theta$, so a tangent taken too early gives too short a lag and too large a $D$.

\subsection{A surface that reacts at a finite rate}

Suppose that the buried surface consumes molecules with a velocity $k$, so that $J=k\,c(L,t)$. The concentration there is now $J/k$ instead of zero. Repeating the last step of Eq.~\eqref{eq:Mdot} gives
\begin{equation}
\frac{dM}{dt}=-LJ-D\frac{J}{k}+Dc_0=Dc_0-L(1+\beta)J,\qquad \beta=\frac{D}{kL}.
\label{eq:betaM}
\end{equation}
In the steady state the left side vanishes, hence
\begin{equation}
J_\infty^{(\beta)}=\frac{Dc_0}{L(1+\beta)},\qquad
c_\infty(x)=c_0\left[1-\frac{x}{L(1+\beta)}\right].
\label{eq:betasteady}
\end{equation}
The steady moment is
\begin{equation}
M_\infty^{(\beta)}=c_0L^2\left[\frac12-\frac{1}{3(1+\beta)}\right]=\frac{c_0L^2}{6}\,\frac{1+3\beta}{1+\beta}.
\label{eq:betamoment}
\end{equation}
Integrating Eq.~\eqref{eq:betaM} gives $L(1+\beta)Q=Dc_0t-M$. The late line cuts the axis where $Dc_0t=M_\infty^{(\beta)}$:
\begin{equation}
\theta_\beta=\frac{L^2}{6D}\,\frac{1+3\beta}{1+\beta}.
\label{eq:betalag}
\end{equation}

The steady state is reached here too. The missing part $w$ of the profile satisfies $w(0)=0$ and $-D\,\partial w/\partial x=kw$ at $x=L$, so
\begin{equation}
\frac{d}{dt}\int_0^Lw^2dx=-2D\int_0^L\left(\frac{\partial w}{\partial x}\right)^2dx-2k\,w(L,t)^2
\le-\frac{4D}{L^2}\int_0^Lw^2dx .
\label{eq:energy}
\end{equation}
The inequality uses $w(x)^2\le x\int_0^L(\partial w/\partial x)^2dx$, which follows from $w(0)=0$ and the Cauchy--Schwarz inequality, integrated over $x$. The decay is at least exponential.

For $\beta\to0$ the perfect sink returns. For $\beta\to\infty$ the film fills almost uniformly, the flux tends to $kc_0$, and the lag tends to $L^2/(2D)$. A slow surface lengthens the lag by at most a factor of three, while the flux can fall without limit. After a complete purge $M\to0$ again, and the dose is $J_\infty^{(\beta)}t_p$. The 200-cell film reproduces Eq.~\eqref{eq:betalag} within a relative error of $10^{-4}$ for $\beta=0.17$, $0.5$ and $2$.

\subsection{Irreversible traps}

Reactive groups in the film can bind precursor permanently. Let their density be $N$, the density of occupied ones $b(x,t)$, and the capture coefficient $r$:
\begin{equation}
\frac{\partial c}{\partial t}+\frac{\partial b}{\partial t}=D\frac{\partial^2c}{\partial x^2},\qquad
\frac{\partial b}{\partial t}=rc(N-b).
\label{eq:trap}
\end{equation}
The first equation says that diffusion changes the sum of free and bound molecules. With a perfect sink, the steps of Eq.~\eqref{eq:Mdot} now give
\begin{equation}
LQ(t)=D\int_0^tc_a\,dt'-\int_0^Lx\,c\,dx-\int_0^Lx\,b\,dx .
\label{eq:trapid}
\end{equation}
Under constant exposure all traps inside the film fill eventually. Capture is never faster than $rNc$, so $c$ stays above the solution with that loss rate, which settles to a positive profile for $x<L$. Once the traps are full, the free profile becomes linear. The moments are then $c_0L^2/6$ and $NL^2/2$, and dividing their sum by $Dc_0$ gives
\begin{equation}
\theta_N=\frac{L^2}{6D}\left(1+\frac{3N}{c_0}\right).
\label{eq:traplag}
\end{equation}
The capture coefficient does not appear. It does affect the approach to the line. Near the sink $c\simeq c_0(1-x/L)$ is small, and the empty fraction decays roughly as $\exp[-rc_0(1-x/L)t]$. Integrated over $x$, this leaves a missing trap moment of order $NL^2/(rc_0t)$, so the approach is algebraic instead of exponential.

Unlike the ideal lag, traps reduce the dose. After a complete purge Eq.~\eqref{eq:trapid} gives $Q=J_\infty t_p-\int(x/L)\,b\,dx$. Over any number of pulses the total reduction cannot exceed $NL/2$, the value for full traps.

\subsection{Diethylzinc and a polystyrene mask}

Consider a polystyrene mask with $L=30$ nm during low-temperature ZnO deposition from diethylzinc at 350 K and 0.10 Torr. The diffusion coefficient is taken as $10^{-12}$ cm$^2$/s $=100$ nm$^2$/s, and the ratio of film to gas concentration as 200. Both are rough assumptions. The ideal-gas density is $2.76\times10^{-6}$ nm$^{-3}$, hence
\begin{align}
c_0&=200\times2.76\times10^{-6}=5.52\times10^{-4}\ {\rm nm^{-3}},\\
J_\infty&=\frac{100\times5.52\times10^{-4}}{30}=1.84\times10^{-3}\ {\rm nm^{-2}\,s^{-1}},\qquad
\theta=\frac{30^2}{6\times100}=1.5\ {\rm s}.
\end{align}

A pulse of 1 s is shorter than the lag. By its end $1.9\times10^{-4}$ nm$^{-2}$ have reached the buried surface, and $6.04\times10^{-3}$ nm$^{-2}$ are stored in the film. The final dose from Eq.~\eqref{eq:dose} is $1.84\times10^{-3}$ nm$^{-2}$. About 10\% of it arrives during the pulse and 90\% afterwards. The rest of the stored precursor, $4.39\times10^{-3}$ nm$^{-2}$, leaves through the outer face. After a 5 s purge $1.83\times10^{-3}$ nm$^{-2}$ have arrived, so this purge is nearly complete. If water is admitted earlier, it can meet precursor still inside the film, which the model does not describe.

The neglected effects differ widely in size. Each is varied alone, with the other parameters fixed.

\emph{Traps.} One reactive group per 1000 nm$^3$ gives $N/c_0=1.81$. Equation~\eqref{eq:traplag} multiplies the lag by the factor $1+3\times1.81=6.4$, which gives 9.7 s. Numerical solution of Eq.~\eqref{eq:trap} on 40 cells up to $t=60L^2/D$, with $rc_0L^2/D=20$ and $100$, gives the factor 6.437 in both cases. This confirms the final line but not the approach to it, because so coarse a grid cuts off the slow filling next to the sink. In a finely resolved film the tangent at that time still gives a lag about 0.3\% too short for the slower capture. A density of $1.8\times10^{-4}$ nm$^{-3}$ suffices to double the lag. The largest total dose such traps can remove is $NL/2=0.015$ nm$^{-2}$, about eight ideal pulses.

\emph{Temperature.} With an assumed activation energy of 0.8 eV, a film 10 K hotter has a 2.1 times larger $D$, and the lag falls to 0.72 s.

\emph{Surface reaction.} If a fraction $s=0.1$ of encounters reacts and the molecular jump length is $a=0.5$ nm, the estimate $k\simeq sD/a$ gives 20 nm/s and $\beta=0.17$. The lag becomes 1.9 s, and the flux falls to 86\% of its ideal value.

\emph{Plasticization.} Dissolved precursor occupies a volume fraction of $9.4\times10^{-5}$. If $D$ grows as the exponential of 20 times this fraction, it rises by 0.2\%.

\emph{Entry from the gas.} The collision flux is $Z=1.7\times10^5$ nm$^{-2}$\,s$^{-1}$. If a fraction $\alpha=10^{-3}$ enters, and entry balances escape at $c(0)=c_0$, the net entry flux is $\alpha Z[1-c(0)/c_0]$. The entry resistance $c_0/(\alpha Z)$ is then $1.1\times10^{-5}$ of the film resistance $L/D$.

\emph{Sites and pinholes.} With 5 reactive sites per nm$^2$, one pulse uses a fraction $3.7\times10^{-4}$ of them, which supports the unsaturated sink for a single pulse. Open pinholes whose sites all react would deliver the same amount if they covered that same fraction of the area. For pinhole coverage above this value, defects outweigh permeation in the first pulse.

Polymer masks tens of nanometres thick are a real form of inhibitor, and polystyrene lacks the carbonyl groups that bind many metal alkyls. The chosen temperature is low for ZnO deposition, and a 1 s pulse is long compared with many process pulses. Neither $D$ nor the trap density is well known. Without traps, a value of $D$ ten times smaller or larger moves the lag to 15 s or 0.15 s. With $D$ as assumed, a trap density of $10^{-2}$ nm$^{-3}$ would raise it to 83 s. The polymer is glassy at 350 K, so its history may also affect $D$. Oxidized or contaminated polymer breaks the assumption of an inert film, and the assumed trap density shows a sixfold change from this cause. The lag of 1.5 s thus illustrates the assumed inputs; a prediction for a particular mask needs a measured $D$ and a check for traps. A self-assembled monolayer is a few jump lengths thick at most, and continuous diffusion is not a justified description of it. The numerical output lists most of these values to more digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
film thickness L = 30.0 nm
diffusion coefficient D = 1.0e-12 cm^2/s = 100.0 nm^2/s
temperature = 350 K, pressure = 0.10 Torr
partition coefficient film/gas = 200
gas density = 2.759e-06 nm^-3
concentration at outer face c0 = 5.518e-04 nm^-3
steady flux D c0/L = 1.839e-03 nm^-2 s^-1
time lag L^2/(6D) = 1.500 s
time lag counted in the film model = 1.50002 s
relaxation time L^2/(pi^2 D) = 0.912 s
time (s) | Q (nm^-2) | asymptote (nm^-2) | flux/steady flux
  0.50 | 8.435e-06 | -1.839e-03 | 0.0532
  1.00 | 1.903e-04 | -9.197e-04 | 0.3568
  1.50 | 6.463e-04 | +0.000e+00 | 0.6167
  4.50 | 5.542e-03 | +5.518e-03 | 0.9856
  9.00 | 1.380e-02 | +1.379e-02 | 0.9999
pulse = 1.0 s, purge = 5.0 s
permeated by end of pulse = 1.903e-04 nm^-2
stored in film at end of pulse = 6.036e-03 nm^-2
permeated by end of purge = 1.830e-03 nm^-2
left in film at end of purge = 1.857e-05 nm^-2
permeated after complete purge = 1.839e-03 nm^-2
share of this that arrives during the pulse = 0.1035
returned through outer face after pulse = 4.387e-03 nm^-2
assumed trap density N = 1.0e-03 nm^-3
N/c0 = 1.812
lag factor from traps, formula = 6.437
lag factor from traps, slow capture run = 6.437
lag factor from traps, fast capture run = 6.437
lag with traps = 9.66 s
trap density that doubles the lag = 1.84e-04 nm^-3
assumed reaction probability = 0.10, jump length = 0.5 nm
sink velocity k = 20.0 nm/s, D/(kL) = 0.1667
lag with finite sink velocity = 1.929 s
steady flux factor, finite sink = 0.8571
assumed activation energy of D = 0.80 eV
D factor for a film 10 K hotter = 2.089
lag for a film 10 K hotter = 0.718 s
precursor volume fraction in film = 9.38e-05
assumed plasticization exponent = 20
relative rise of D by plasticization = 1.88e-03
gas collision flux = 1.690e+05 nm^-2 s^-1
assumed entry probability = 1.0e-03
entry resistance / film resistance = 1.09e-05
assumed surface site density = 5.0 nm^-2
share of sites used per pulse = 3.68e-04
pinhole area fraction of equal effect = 3.68e-04
\end{verbatim}
